# The two nonretarded surface phonon branches of a polar slab: verification in Python

```python
"""
Surface phonons of an isotropic polar slab (|z| < d/2) in vacuum, nonretarded.
Result under test: the modes with a field outside the slab obey
    k(omega) = -tanh(q d/2)   (potential odd in z, upper branch)
    k(omega) = -coth(q d/2)   (potential even in z, lower branch)
k: relative permittivity of the slab, q: in-plane wavenumber, d: thickness.
All frequencies are stored as energies hbar*omega in meV, lengths in nm.
E_TO, E_LO: transverse and longitudinal optical phonon energies,
K_INF: permittivity above the resonance, GAMMA: damping (full width).
Material values are rough typical ones for the Si-O stretch of amorphous SiO2.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import eigh, expm, solve
from scipy.optimize import brentq

E_TO, E_LO, K_INF, GAMMA = 133.0, 155.0, 2.1, 8.0
THICKNESS, Q = 5.0, 0.2
K_SUBSTRATE = 12.0
BOND_LENGTH = 0.16
TEMPERATURE = 400.0
DELTA = E_LO**2 - E_TO**2
HBAR_C = const.hbar * const.c / const.e * 1e12            # meV nm
PER_CM = 1e-3 * const.e / (const.h * const.c) / 100.0     # cm^-1 per meV


def permittivity(energy):
    return K_INF * (E_LO**2 - energy**2) / (E_TO**2 - energy**2)


def damped_permittivity(energy, gamma):
    return K_INF * (1 + DELTA / (E_TO**2 - energy**2 - 1j * gamma * energy))


def mode_energy(t):
    """Energy at which the permittivity equals -t."""
    return np.sqrt((K_INF * E_LO**2 + t * E_TO**2) / (K_INF + t))


def branches(qd):
    """Lower (even) and upper (odd) branch from the derived formulas."""
    t = np.tanh(qd / 2)
    return np.array([mode_energy(1 / t), mode_energy(t)])


def lattice_modes(qd, k_right=1.0, n_in=80, n_out=400, reach=12.0):
    """Diagonalize ionic motion coupled to Poisson's equation (finite elements).

    Coordinate is q*z. The ions feel their restoring force and the electric
    field; k(omega) is never used. Returns the energies strictly between TO
    and LO and the ratio of the potentials on the right and left faces.
    """
    a = qd / 2
    nodes = np.concatenate([np.linspace(-a - reach, -a, n_out + 1),
                            np.linspace(-a, a, n_in + 1)[1:],
                            np.linspace(a, a + reach, n_out + 1)[1:]])
    h = np.diff(nodes)
    n_el = len(h)
    el = np.arange(n_el)
    background = np.ones(n_el)
    background[n_out:n_out + n_in] = K_INF
    background[n_out + n_in:] = k_right
    stiffness = np.zeros((n_el + 1, n_el + 1))
    slab_gradient = []
    for xi in (0.5 - 0.5 / np.sqrt(3), 0.5 + 0.5 / np.sqrt(3)):
        weight = np.sqrt(h / 2)
        for left, right in ((weight * (1 - xi), weight * xi),
                            (-weight / h, weight / h)):
            block = np.zeros((n_el, n_el + 1))
            block[el, el] = left
            block[el, el + 1] = right
            stiffness += block.T @ (background[:, None] * block)
            slab_gradient.append(block[n_out:n_out + n_in, 1:-1])
    grad = np.vstack(slab_gradient)
    response = solve(stiffness[1:-1, 1:-1], grad.T, assume_a="pos")
    dynamical = E_TO**2 * np.eye(len(grad)) + K_INF * DELTA * grad @ response
    values, vectors = eigh((dynamical + dynamical.T) / 2)
    energies = np.sqrt(values)
    margin = 1e-4
    surface = (energies > E_TO + margin) & (energies < E_LO - margin)
    at_lo = np.abs(energies - E_LO) <= margin
    at_to = np.abs(energies - E_TO) <= margin
    assert surface.sum() == 2
    assert at_lo.sum() == n_in - 1
    assert at_to.sum() + at_lo.sum() + 2 == len(energies)
    potential = response @ vectors[:, surface]
    ratio = potential[n_out + n_in - 1] / potential[n_out - 1]
    return energies[surface], ratio


# Two surface modes, their parity and their permittivity
for qd_test in (0.3, 1.0, 3.0):
    found, face_ratio = lattice_modes(qd_test)
    t_test = np.tanh(qd_test / 2)
    assert np.allclose(permittivity(found), [-1 / t_test, -t_test], rtol=1e-3)
    assert np.allclose(face_ratio, [1, -1], atol=1e-4)
    if qd_test == 1.0:
        lattice_example = found

# Thin and thick limits against the diagonalization
thin = 0.01
thin_found, _ = lattice_modes(thin)
thin_shift = np.array([K_INF * DELTA * thin / (4 * E_TO),
                       -DELTA * thin / (4 * K_INF * E_LO)])
assert np.allclose(thin_found - [E_TO, E_LO], thin_shift, rtol=0.03)
thick = 5.0
thick_found, _ = lattice_modes(thick)
E_SO = mode_energy(1.0)
thick_split = 2 * K_INF * DELTA * np.exp(-thick) / (E_SO * (K_INF + 1)**2)
assert abs((thick_found[1] - thick_found[0]) / thick_split - 1) < 0.03

# Worked example
qd = Q * THICKNESS
t_odd, t_even = np.tanh(qd / 2), 1 / np.tanh(qd / 2)
even, odd = branches(qd)


# Retardation: propagate Maxwell's equations for p polarization
def retarded_mode(guess, q, d):
    def mismatch(energy):
        k0 = energy / HBAR_C
        outside = np.sqrt(q**2 - k0**2)
        k = permittivity(energy)
        step = np.array([[0, k], [(q**2 / k - k0**2), 0]]) * d
        h_field, slope = expm(step) @ np.array([1.0, outside])
        return slope + outside * h_field
    return brentq(mismatch, guess - 1.0, guess + 1.0, xtol=1e-11, rtol=1e-14)


shift_ret = np.array([retarded_mode(e, Q, THICKNESS) - e for e in (even, odd)])
shift_ret_10 = np.array([retarded_mode(e, Q / 10, THICKNESS * 10) - e
                         for e in (even, odd)])
assert np.allclose(shift_ret_10 / shift_ret, 100, rtol=0.05)

# Damping: complex roots against omega^2 + i gamma omega = Omega^2
damped = []
for energy, t in ((even, t_even), (odd, t_odd)):
    root = complex(mp.findroot(
        lambda w: damped_permittivity(w, GAMMA) + t, mp.mpc(energy, -1)))
    formula = np.sqrt(energy**2 - GAMMA**2 / 4) - 0.5j * GAMMA
    assert abs(root - formula) < 1e-5
    damped.append(root)


# Loss spectrum: response to an external potential from numerical matching
def loss_peaks(gamma, step=0.02):
    energy = np.arange(120.0, 170.0, step)
    k = damped_permittivity(energy, gamma)
    up, down = np.exp(qd / 2), np.exp(-qd / 2)
    m = np.zeros((len(energy), 4, 4), complex)
    rhs = np.zeros((len(energy), 4, 1), complex)
    # unknowns: reflected amplitude, two slab amplitudes, transmitted one
    m[:, 0, 0], m[:, 0, 1], m[:, 0, 2] = 1, up, down
    m[:, 1, 0], m[:, 1, 1], m[:, 1, 2] = -1, k * up, -k * down
    m[:, 2, 1], m[:, 2, 2], m[:, 2, 3] = down, up, -1
    m[:, 3, 1], m[:, 3, 2], m[:, 3, 3] = k * down, -k * up, -1
    rhs[:, 0, 0], rhs[:, 1, 0] = 1, 1
    loss = np.linalg.solve(m, rhs)[:, 0, 0].imag
    top = (loss[1:-1] > loss[:-2]) & (loss[1:-1] > loss[2:])
    return energy[1:-1][top]


sharp_peaks = loss_peaks(0.5)
assert len(sharp_peaks) == 2
assert np.allclose(sharp_peaks, [even, odd], atol=0.1)
real_peaks = loss_peaks(GAMMA)
gamma_limit = 0.5
while gamma_limit < 20 and len(loss_peaks(gamma_limit + 0.1, 0.05)) == 2:
    gamma_limit += 0.1

# Weaker SiO2 vibrations included as further (TO, LO) pairs
OTHER_MODES = ((57.0, 63.0), (100.0, 102.0))


def full_permittivity(energy):
    value = permittivity(energy)
    for to, lo in OTHER_MODES:
        value *= (lo**2 - energy**2) / (to**2 - energy**2)
    return value


with_others = np.array([brentq(lambda e: full_permittivity(e) + t,
                               E_TO + 1e-6, E_LO - 1e-6)
                        for t in (t_even, t_odd)])

# Substrate on one side: formula against the diagonalization
decay = np.exp(-2 * qd)
k_sub = np.sort(np.roots([1 - decay, (1 + K_SUBSTRATE) * (1 + decay),
                          K_SUBSTRATE * (1 - decay)]).real)
on_substrate = mode_energy(-k_sub)
sub_found, _ = lattice_modes(qd, k_right=K_SUBSTRATE)
assert np.allclose(on_substrate, sub_found, atol=5e-3)

thermal = const.k * TEMPERATURE / const.e * 1e3
occupation = 1 / np.expm1(even / thermal)

print(f"TO energy {E_TO:.0f} meV, LO energy {E_LO:.0f} meV, k_inf {K_INF}")
print(f"thickness d {THICKNESS} nm, wavenumber q {Q} nm^-1, qd {qd:.2f}")
print(f"static k of this one-mode model: {permittivity(0.0):.3f}")
print(f"Delta = E_LO^2 - E_TO^2: {DELTA:.0f} meV^2")
print(f"tanh(qd/2) {t_odd:.4f}, coth(qd/2) {t_even:.4f}")
print(f"odd (upper) mode:  {odd:.2f} meV = {odd * PER_CM:.0f} cm^-1")
print(f"even (lower) mode: {even:.2f} meV = {even * PER_CM:.0f} cm^-1")
print(f"splitting: {odd - even:.2f} meV")
print(f"single-surface energy (k = -1): {E_SO:.2f} meV")
print(f"lattice diagonalization, even and odd: "
      f"{lattice_example[0]:.3f}, {lattice_example[1]:.3f} meV")
print(f"k at these lattice energies: {permittivity(lattice_example[0]):.4f}, "
      f"{permittivity(lattice_example[1]):.4f}")
for x in (0.1, 0.5, 1.0, 2.0, 5.0):
    low, high = branches(x)
    print(f"qd {x:.1f}: even {low:.2f} meV, odd {high:.2f} meV")
print(f"thin limit at qd {thin}: predicted shifts from TO, LO: "
      f"{thin_shift[0]:.4f}, {thin_shift[1]:.4f} meV")
print(f"  diagonalized shifts: {thin_found[0] - E_TO:.4f}, "
      f"{thin_found[1] - E_LO:.4f} meV")
print(f"thick limit at qd {thick:.0f}: predicted splitting "
      f"{thick_split:.4f} meV, diagonalized "
      f"{thick_found[1] - thick_found[0]:.4f} meV")
print(f"omega/(c q) for the odd mode: {odd / HBAR_C / Q:.2e}")
print(f"retardation shift, even and odd: "
      f"{shift_ret[0]:.2e}, {shift_ret[1]:.2e} meV")
print(f"  with q/10 and 10 d: {shift_ret_10[0]:.2e}, "
      f"{shift_ret_10[1]:.2e} meV")
print(f"damping (full width): {GAMMA:.1f} meV")
print(f"damping shift, even and odd: {damped[0].real - even:.3f}, "
      f"{damped[1].real - odd:.3f} meV")
print("loss peaks at damping 0.5 meV: "
      + ", ".join(f"{p:.2f}" for p in sharp_peaks) + " meV")
print(f"loss peaks at damping {GAMMA:.1f} meV: "
      + ", ".join(f"{p:.2f}" for p in real_peaks) + " meV")
print(f"largest damping with two loss peaks: {gamma_limit:.1f} meV")
print("weaker vibrations (TO, LO): "
      + "; ".join(f"{a:.0f}, {b:.0f}" for a, b in OTHER_MODES) + " meV")
print(f"  modes with them, even and odd: {with_others[0]:.2f}, "
      f"{with_others[1]:.2f} meV")
print(f"  shifts: {with_others[0] - even:.2f}, {with_others[1] - odd:.2f} meV")
print(f"substrate permittivity on one side: {K_SUBSTRATE:.0f}")
print(f"  k of the two modes: {k_sub[0]:.3f}, {k_sub[1]:.3f}")
print(f"  lower and upper mode: {on_substrate[0]:.2f}, "
      f"{on_substrate[1]:.2f} meV")
print(f"  shifts: {on_substrate[0] - even:.2f}, "
      f"{on_substrate[1] - odd:.2f} meV")
print(f"(q a)^2 for bond length a = {BOND_LENGTH} nm: "
      f"{(Q * BOND_LENGTH)**2:.1e}")
print(f"thermal occupation of the even mode at {TEMPERATURE:.0f} K: "
      f"{occupation:.4f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
TO energy 133 meV, LO energy 155 meV, k_inf 2.1
thickness d 5.0 nm, wavenumber q 0.2 nm^-1, qd 1.00
static k of this one-mode model: 2.852
Delta = E_LO^2 - E_TO^2: 6336 meV^2
tanh(qd/2) 0.4621, coth(qd/2) 2.1640
odd (upper) mode:  151.27 meV = 1220 cm^-1
even (lower) mode: 144.25 meV = 1163 cm^-1
splitting: 7.01 meV
single-surface energy (k = -1): 148.26 meV
lattice diagonalization, even and odd: 144.255, 151.269 meV
k at these lattice energies: -2.1640, -0.4621
qd 0.1: even 135.24 meV, odd 154.52 meV
qd 0.5: even 140.86 meV, odd 152.85 meV
qd 1.0: even 144.25 meV, odd 151.27 meV
qd 2.0: even 146.93 meV, odd 149.46 meV
qd 5.0: even 148.20 meV, odd 148.32 meV
thin limit at qd 0.01: predicted shifts from TO, LO: 0.2501, -0.0487 meV
  diagonalized shifts: 0.2473, -0.0486 meV
thick limit at qd 5: predicted splitting 0.1258 meV, diagonalized 0.1257 meV
omega/(c q) for the odd mode: 3.83e-03
retardation shift, even and odd: -4.85e-05, -4.22e-05 meV
  with q/10 and 10 d: -4.85e-03, -4.22e-03 meV
damping (full width): 8.0 meV
damping shift, even and odd: -0.055, -0.053 meV
loss peaks at damping 0.5 meV: 144.26, 151.26 meV
loss peaks at damping 8.0 meV: 144.46 meV
largest damping with two loss peaks: 7.9 meV
weaker vibrations (TO, LO): 57, 63; 100, 102 meV
  modes with them, even and odd: 143.81, 151.05 meV
  shifts: -0.44, -0.22 meV
substrate permittivity on one side: 12
  k of the two modes: -16.335, -0.735
  lower and upper mode: 135.69, 149.61 meV
  shifts: -8.57, -1.66 meV
(q a)^2 for bond length a = 0.16 nm: 1.0e-03
thermal occupation of the even mode at 400 K: 0.0155
ALL CHECKS PASSED
```
